# Dopant redistribution at a moving silicon–oxide interface: a numerical check

```python
"""
Dopant redistribution at a moving Si/SiO2 interface, parabolic growth X^2 = B t.

Result under test (C_I = silicon-side interface concentration, C_B = bulk):
  C_I/C_B = [G + r F C_g/C_B] / [G + h (1/m - alpha) + r F/m]
  G = exp(-(alpha h)^2) / (sqrt(pi) erfc(alpha h)),  h = sqrt(B/(4 D))
  F = exp(-k^2) / (sqrt(pi) erf(k)),  k = h/r,  r = sqrt(D_ox/D)
  F is replaced by 0 when the outer oxide surface is sealed.
alpha : silicon thickness consumed per oxide thickness
m     : segregation coefficient C_Si/C_ox at the interface
D, D_ox : dopant diffusivities in silicon and in oxide
C_g   : concentration held at the outer oxide surface
"""
import numpy as np
from scipy.constants import N_A
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.special import erf, erfc, erfcx

# Rough densities (g/cm3) and molar masses (g/mol) fix the volume ratio.
sites_si = 2.33 / 28.086 * N_A
sites_ox = 2.20 / 60.084 * N_A
alpha = sites_ox / sites_si


def interface_ratio(h, m, r=1.0, gas=None):
    """Derived C_I/C_B; gas=None means a sealed surface, else C_g/C_B."""
    G = 1 / (np.sqrt(np.pi) * erfcx(alpha * h))
    if gas is None:
        return G / (G + h * (1 / m - alpha))
    k = h / r
    F = np.exp(-k**2) / (np.sqrt(np.pi) * erf(k))
    return (G + r * F * gas) / (G + h * (1 / m - alpha) + r * F / m)


def silicon_profile(x, ratio, h, diffusion_length):
    """C/C_B at x from the original surface; diffusion_length = sqrt(D t)."""
    return 1 + (ratio - 1) * erfc(x / (2 * diffusion_length)) / erfc(alpha * h)


def oxide_profile(y, ratio, h, m, r, gas):
    """C/C_B at y from the outer surface, in units where D = t = 1."""
    if gas is None:
        return ratio / m + 0 * y
    return gas + (ratio / m - gas) * erf(y / (2 * r)) / erf(h / r)


def diffuse(capacity, conductance, dt, rhs, extra=0.0):
    """One implicit step of a chain of cells joined by conductances."""
    bands = np.zeros((2, capacity.size))
    bands[1] = capacity
    bands[1, :-1] += dt * conductance
    bands[1, 1:] += dt * conductance
    bands[1, 0] += extra
    bands[0, 1:] = -dt * conductance
    return solveh_banded(bands, rhs, check_finite=False)


def convert_layers(N, h, m, r, gas):
    """Oxidise N silicon layers one by one (D = t = 1).
    A converted layer keeps its dopant atoms and swells by 1/alpha; then both
    materials diffuse with a fixed interface. No moving-interface flux law."""
    d = alpha * 2 * h / N
    total = 10 * N
    conc = np.ones(total)
    width = np.full(total, d)
    diffusivity = np.ones(total)
    seg = np.ones(total)
    for n in range(1, N + 1):
        conc[n - 1] *= alpha
        width[n - 1] = d / alpha
        diffusivity[n - 1] = r**2
        seg[n - 1] = m
        dt = (n**2 - (n - 1)**2) / N**2
        resist = seg * width / (2 * diffusivity)
        rhs = width * conc
        extra = 0.0
        if gas is not None:
            extra = dt / resist[0]
            rhs[0] += extra * m * gas
        activity = diffuse(width / seg, 1 / (resist[:-1] + resist[1:]),
                           dt, rhs, extra)
        conc = activity / seg
    a, b = 1 / resist[N - 1], 1 / resist[N]
    return (a * activity[N - 1] + b * activity[N]) / (a + b), conc


# Test 1: interface value and whole profile against layer conversion.
# The scheme is first order, so two grids are extrapolated; 1 % is allowed.
cases = [  # h, m, r, gas
    (1.0, 0.3, np.sqrt(0.5), None), (1.0, 0.3, np.sqrt(2.0), None),
    (1.0, 10.0, np.sqrt(0.5), None), (1.0, 1.0, 1.0, None),
    (1.0, 1 / alpha, 1.0, None), (1.0, 0.3, np.sqrt(0.5), 0.0),
    (1.0, 0.3, np.sqrt(0.5), 2.0), (1.0, 10.0, 5.0, 0.0)]
N = 300
simulated, derived, worst_profile = [], [], 0.0
for h, m, r, gas in cases:
    coarse, profile_coarse = convert_layers(N, h, m, r, gas)
    fine, profile_fine = convert_layers(2 * N, h, m, r, gas)
    value = 2 * fine - coarse
    ratio = interface_ratio(h, m, r, gas)
    assert abs(value / ratio - 1) < 0.01, (h, m, r, gas, value, ratio)
    profile = 2 * profile_fine.reshape(-1, 2).mean(axis=1) - profile_coarse
    centre = np.arange(10 * N) + 0.5
    y = centre[:N] * 2 * h / N
    x = centre[N:] * alpha * 2 * h / N
    exact = np.concatenate([oxide_profile(y, ratio, h, m, r, gas),
                            silicon_profile(x, ratio, h, 1.0)])
    worst_profile = max(worst_profile, np.max(np.abs(profile - exact)))
    simulated.append(value)
    derived.append(ratio)
assert worst_profile < 0.02, worst_profile
assert simulated[3] < 0.9            # m = 1 still depletes the silicon
assert abs(simulated[4] - 1) < 0.01  # m = 1/alpha leaves it uniform
assert simulated[2] > 1.1 and simulated[7] < 0.9  # open oxide reverses pile-up

# Test 2: all dopant atoms are accounted for, by quadrature.
worst_balance = 0.0
for h, m, r, gas in cases:
    ratio = interface_ratio(h, m, r, gas)
    X = 2 * h
    lost = quad(lambda x: 1 - silicon_profile(x, ratio, h, 1.0),
                alpha * X, alpha * X + 14)[0]
    held = quad(lambda y: oxide_profile(y, ratio, h, m, r, gas), 0, X)[0]
    escaped = 0.0
    if gas is not None:
        escaped = 2 * (ratio / m - gas) * r / np.sqrt(np.pi) / erf(h / r)
    worst_balance = max(worst_balance,
                        abs(lost + alpha * X - held - escaped))
assert worst_balance < 1e-7, worst_balance

# Test 3: the sealed result moves steadily from 1 to alpha*m as h grows.
h_scan = np.logspace(-3, 3, 200)
for m in (0.3, 1.0, 10.0):
    scan = interface_ratio(h_scan, m)
    steps = np.diff(scan) * np.sign(alpha * m - 1)
    assert np.all(steps > 0)
    assert abs(scan[0] - 1) < 0.02 and abs(scan[-1] / (alpha * m) - 1) < 1e-4

# Worked example: wet oxidation at 1100 C, rough typical values.
temperature_C = 1100.0
hours = 1.0
t = 3600 * hours
B_um2_h, A_um = 0.50, 0.11
B, A = B_um2_h * 1e-8 / 3600, A_um * 1e-4
D, D_ox = 1.5e-13, 3e-17
C_B, n_i = 1e16, 1e19
X = np.sqrt(B * t)
h = np.sqrt(B / (4 * D))
r = np.sqrt(D_ox / D)
length = np.sqrt(D * t)
X_lp = np.sqrt(A**2 / 4 + B * t) - A / 2


def immobile_oxide(N, thickness, A_lin, m):
    """Interface ratio during growth X^2 + A X = B t, dopant frozen in oxide.
    Each swept layer hands its atoms to the new oxide and to the silicon."""
    d = alpha * thickness / N
    grown = np.linspace(0, thickness, N + 1)
    times = (grown**2 + A_lin * grown) / B
    conc = np.ones(8 * N)
    history = []
    for n in range(N):
        rhs = d * conc[1:]
        rhs[0] += d * conc[0]
        capacity = np.full(rhs.size, d)
        capacity[0] += d / (alpha * m)
        conc = diffuse(capacity, np.full(rhs.size - 1, D / d),
                       times[n + 1] - times[n], rhs)
        history.append(conc[0])
    return np.array([history[N // 4 - 1], history[-1]])


def extrapolated(thickness, A_lin, m):
    return (2 * immobile_oxide(800, thickness, A_lin, m)
            - immobile_oxide(400, thickness, A_lin, m))


print(f"Si atoms {sites_si:.3e} cm^-3, SiO2 units {sites_ox:.3e} cm^-3")
print(f"alpha = {alpha:.4f}, neutral m = 1/alpha = {1 / alpha:.3f}")
print("Layer conversion, h = 1: m, D_ox/D, C_g/C_B, C_I/C_B simulated, derived")
for (hh, m, rr, gas), value, ratio in zip(cases, simulated, derived):
    surface = "sealed" if gas is None else f"{gas:.1f}"
    print(f"  {m:7.3f} {rr**2:6.2f} {surface:>7s} {value:8.4f} {ratio:8.4f}")
print(f"largest profile difference {worst_profile:.1e} C_B")
print(f"largest dopant imbalance {worst_balance:.1e} C_B sqrt(D t)")
print(f"Example: {temperature_C:.0f} C, {hours:.1f} h, C_B = {C_B:.1e} cm^-3")
print(f"B = {B_um2_h:.2f} um^2/h = {B:.3e} cm^2/s, A = {A_um:.2f} um")
print(f"D = {D:.1e} cm^2/s, D_ox = {D_ox:.1e} cm^2/s")
print(f"h = {h:.4f}, alpha h = {alpha * h:.4f}, k = {h / r:.1f}")
print(f"sqrt(pi) exp(z^2) erfc(z) at z = alpha h: "
      f"{np.sqrt(np.pi) * erfcx(alpha * h):.4f}")
print(f"oxide {X * 1e7:.1f} nm, silicon consumed {alpha * X * 1e7:.1f} nm, "
      f"surface rise {(1 - alpha) * X * 1e7:.1f} nm")
print(f"sqrt(D t) = {length * 1e7:.1f} nm")

for name, m in (("boron", 0.3), ("phosphorus", 10.0)):
    ratio = interface_ratio(h, m)
    open_ratio = interface_ratio(h, m, r, 0.0)
    assert abs(open_ratio - ratio) < 1e-6
    s = alpha * X
    dose = X * (ratio / m - alpha) * C_B
    dose_quad = C_B * length * quad(
        lambda q: 1 - silicon_profile(s + q * length, ratio, h, length),
        0, 14)[0]
    assert abs(dose_quad / dose - 1) < 1e-6
    parabolic = extrapolated(X, 0.0, m)
    # The early value rests on a quarter of the steps, hence 2 %.
    assert abs(parabolic[1] / ratio - 1) < 0.01
    assert abs(parabolic[0] / ratio - 1) < 0.02
    linear = extrapolated(X_lp, A, m)
    escape = 2 * ratio / m * C_B * np.sqrt(D_ox * t / np.pi) / erf(h / r)
    depths = np.array([0, 100, 200, 500, 1000])
    values = silicon_profile(s + depths * 1e-7, ratio, h, length)
    doubled = interface_ratio(h / np.sqrt(2), m)
    c_max = max(ratio, 1) * C_B
    field = c_max / np.sqrt(c_max**2 + 4 * n_i**2)
    print(f"{name}: m = {m:.1f}, slow-diffusion limit alpha m = {alpha * m:.4f}")
    print(f"  C_I/C_B = {ratio:.4f}, C_I = {ratio * C_B:.3e} cm^-3, "
          f"C_ox = {ratio / m * C_B:.3e} cm^-3")
    print("  C/C_B at 0, 100, 200, 500, 1000 nm below interface: "
          + " ".join(f"{v:.4f}" for v in values))
    print(f"  dose lost by remaining Si {dose:.3e} cm^-2, "
          f"dose in oxide {ratio / m * C_B * X:.3e} cm^-2")
    print(f"  immobile-oxide run, parabolic: C_I/C_B at X/4 {parabolic[0]:.4f}, "
          f"at X {parabolic[1]:.4f}")
    print(f"  linear-parabolic: C_I/C_B at X/4 {linear[0]:.4f}, "
          f"at X {linear[1]:.4f}")
    print(f"  D doubled: C_I/C_B = {doubled:.4f}")
    print(f"  m halved, doubled: C_I/C_B = {interface_ratio(h, m / 2):.4f}, "
          f"{interface_ratio(h, 2 * m):.4f}")
    print(f"  escape to dopant-free gas {escape:.2e} cm^-2; "
          f"field correction to D {100 * field:.3f} %")
print(f"linear-parabolic oxide after the same time {X_lp * 1e7:.1f} nm")
print(f"intrinsic carrier density used for the field {n_i:.1e} cm^-3")
print("checks complete")
```

Output:

```
Si atoms 4.996e+22 cm^-3, SiO2 units 2.205e+22 cm^-3
alpha = 0.4414, neutral m = 1/alpha = 2.266
Layer conversion, h = 1: m, D_ox/D, C_g/C_B, C_I/C_B simulated, derived
    0.300   0.50  sealed   0.2317   0.2317
    0.300   2.00  sealed   0.2317   0.2317
   10.000   0.50  sealed   1.6427   1.6434
    1.000   1.00  sealed   0.6095   0.6095
    2.266   1.00  sealed   1.0000   1.0000
    0.300   0.50     0.0   0.2206   0.2206
    0.300   0.50     2.0   0.2492   0.2492
   10.000  25.00     0.0   0.4989   0.4989
largest profile difference 9.0e-04 C_B
largest dopant imbalance 6.7e-16 C_B sqrt(D t)
Example: 1100 C, 1.0 h, C_B = 1.0e+16 cm^-3
B = 0.50 um^2/h = 1.389e-12 cm^2/s, A = 0.11 um
D = 1.5e-13 cm^2/s, D_ox = 3.0e-17 cm^2/s
h = 1.5215, alpha h = 0.6715, k = 107.6
sqrt(pi) exp(z^2) erfc(z) at z = alpha h: 0.9523
oxide 707.1 nm, silicon consumed 312.1 nm, surface rise 395.0 nm
sqrt(D t) = 232.4 nm
boron: m = 0.3, slow-diffusion limit alpha m = 0.1324
  C_I/C_B = 0.1927, C_I = 1.927e+15 cm^-3, C_ox = 6.422e+15 cm^-3
  C/C_B at 0, 100, 200, 500, 1000 nm below interface: 0.1927 0.5050 0.7189 0.9682 0.9998
  dose lost by remaining Si 1.420e+11 cm^-2, dose in oxide 4.541e+11 cm^-2
  immobile-oxide run, parabolic: C_I/C_B at X/4 0.1927, at X 0.1927
  linear-parabolic: C_I/C_B at X/4 0.1939, at X 0.1927
  D doubled: C_I/C_B = 0.2238
  m halved, doubled: C_I/C_B = 0.0998, 0.3603
  escape to dopant-free gas 2.38e+09 cm^-2; field correction to D 0.050 %
phosphorus: m = 10.0, slow-diffusion limit alpha m = 4.4136
  C_I/C_B = 1.9787, C_I = 1.979e+16 cm^-3, C_ox = 1.979e+15 cm^-3
  C/C_B at 0, 100, 200, 500, 1000 nm below interface: 1.9787 1.6001 1.3408 1.0385 1.0002
  dose lost by remaining Si -1.722e+11 cm^-2, dose in oxide 1.399e+11 cm^-2
  immobile-oxide run, parabolic: C_I/C_B at X/4 1.9792, at X 1.9788
  linear-parabolic: C_I/C_B at X/4 1.8611, at X 1.9530
  D doubled: C_I/C_B = 1.6930
  m halved, doubled: C_I/C_B = 1.5378, 2.3098
  escape to dopant-free gas 7.34e+08 cm^-2; field correction to D 0.099 %
linear-parabolic oxide after the same time 654.2 nm
intrinsic carrier density used for the field 1.0e+19 cm^-3
checks complete
```
